\section*{Swain--Schaad exponents at a passivated silicon interface}

\textbf{Lecturer.} Our system is a model interface between silicon and its oxide. Each dangling silicon bond is closed by a hydrogen isotope L, where L is H, D or T. The rate constant $k_L$ is first order and describes the breaking of the Si--L bond. We use nominal masses, $m_H:m_D:m_T=1:2:3$, and write isotope effects with the lighter isotope on top.

\subsection*{Problem 1: from zero-point energy to an isotope effect}

\textbf{Lecturer.} The bond breaks over a barrier $V_0$, measured from the bottom of the reactant well to the saddle point. Assume transition-state theory without tunnelling. Every vibration that involves L is harmonic, sits in its ground state and has a frequency proportional to $m_L^{-1/2}$. All other factors in the rate are the same for the three isotopes. Find $\ln(k_H/k_L)$.

\textbf{Student.} Before you solve it: shouldn't $V_0$ itself depend on the isotope? People say the bond to deuterium is stronger.

\textbf{Lecturer.} In the Born--Oppenheimer approximation the potential energy surface does not contain the nuclear masses, so $V_0$ and all force constants are shared. The difference in strength comes from the zero-point levels.

\textbf{Solution.} Let $Z_L$ be the sum of $\tfrac12\hbar\omega$ over the L vibrations in the well, and $Z_L^{\ddagger}$ the same sum at the saddle point, without the reaction coordinate. Then
\begin{equation}
k_L=A\exp\left[-\frac{V_0+Z_L^{\ddagger}-Z_L}{k_{\mathrm B}T}\right],
\end{equation}
with $A$ independent of the isotope. Define the zero-point energy lost on the way up, $D_L=Z_L-Z_L^{\ddagger}$. Each term in it carries the same mass factor, so
\begin{equation}
D_L=D_H\left(\frac{m_H}{m_L}\right)^{1/2}.
\end{equation}
Dividing two rate constants removes $A$ and $V_0$:
\begin{equation}
\ln\frac{k_H}{k_L}=\frac{D_H-D_L}{k_{\mathrm B}T}
=\frac{D_H}{k_{\mathrm B}T}\left[1-\left(\frac{m_H}{m_L}\right)^{1/2}\right].
\end{equation}

\textbf{Student.} So hydrogen reacts faster?

\textbf{Lecturer.} If $D_H>0$, yes. If the saddle point held its L atom more stiffly than the well, $D_H$ would be negative and the order would reverse. For numbers, take an assumed stretching quantum $\hbar\omega_H=0.25$~eV that is lost completely at the saddle point, while the bending frequencies stay as they were. The bends cancel and $D_H=\tfrac12\hbar\omega_H$. At $400$~K the model gives $k_H/k_D=2.89$ and $k_H/k_T=4.63$.

\subsection*{Problem 2: eliminating the bond}

\textbf{Lecturer.} Keep the premises of Problem 1, with $D_H\neq0$. Find
\begin{equation}
s=\frac{\ln(k_H/k_T)}{\ln(k_H/k_D)},\qquad
y=\frac{\ln(k_H/k_T)}{\ln(k_D/k_T)} .
\end{equation}

\textbf{Student.} I object in advance. You assumed a quantum to get those two isotope effects. Their relation must inherit the assumption.

\textbf{Solution.} The quantum enters through the common factor $D_H/k_{\mathrm B}T$, which cancels in the first ratio:
\begin{equation}
s=\frac{1-3^{-1/2}}{1-2^{-1/2}}=1.44.
\end{equation}
For the second, subtract the logarithms:
\begin{equation}
\ln\frac{k_D}{k_T}=\ln\frac{k_H}{k_T}-\ln\frac{k_H}{k_D}
=\frac{D_H}{k_{\mathrm B}T}\left(2^{-1/2}-3^{-1/2}\right),
\end{equation}
and therefore
\begin{equation}
y=\frac{1-3^{-1/2}}{2^{-1/2}-3^{-1/2}}=3.26.
\end{equation}
In power form, $k_H/k_T=(k_H/k_D)^{s}=(k_D/k_T)^{y}$.

\textbf{Student.} What happens if I make the bond softer, so that $D_H$ is halved?

\textbf{Lecturer.} Every isotope effect becomes its own square root. Both logarithms in each ratio are halved, and $s$ and $y$ stay put. Doubling the temperature at fixed $D_H$ does the same, as long as the ground-state premise is kept.

\textbf{Student.} Are $s$ and $y$ two independent predictions, then?

\textbf{Lecturer.} No. Divide $\ln(k_H/k_T)=\ln(k_H/k_D)+\ln(k_D/k_T)$ by its left side:
\begin{equation}
\frac1s+\frac1y=1 .
\end{equation}
Knowing one gives the other.

\subsection*{Problem 3: does temperature come back?}

\textbf{Student.} You keep saying ``ground-state premise''. At a finite temperature some bonds are vibrationally excited. Isn't your temperature independence an artefact?

\textbf{Lecturer.} Make that the next problem. Keep the model in which the stretch is lost and the bends cancel, but let the stretch be thermally populated. Find $y$ at $400$~K and in the limit of high temperature.

\textbf{Solution.} Put $u_L=\hbar\omega_L/k_{\mathrm B}T$. With energies counted from the bottom of the well, the partition function of the stretch is
\begin{equation}
q_L=\sum_{n=0}^{\infty}e^{-(n+1/2)u_L}=\frac{1}{2\sinh(u_L/2)} .
\end{equation}
It stands in the denominator of the transition-state rate, so
\begin{equation}
\frac{k_H}{k_L}=\frac{\sinh(u_H/2)}{\sinh(u_L/2)},\qquad
u_L=u_H\left(\frac{m_H}{m_L}\right)^{1/2}.
\end{equation}
For large $u_L$ we have $2\sinh(u_L/2)\to e^{u_L/2}$, and Problem 1 returns. For small $u_L$ the hyperbolic sine becomes its argument, $k_H/k_L\to(m_L/m_H)^{1/2}$, and
\begin{equation}
y\to\frac{\ln 3}{\ln(3/2)}=2.71.
\end{equation}
At $400$~K the full expression gives $y=3.22$, which lies between the two limits.

\textbf{Student.} So I was right.

\textbf{Lecturer.} You were right that the ground-state premise does work. The constant $3.26$ belongs to the limit in which $\hbar\omega_L$ is large compared with $k_{\mathrm B}T$ for all three isotopes. In that limit frequency and temperature cancel; outside it, this model lets them back in.

\subsection*{Problem 4: the partner atom moves too}

\textbf{Student.} I have another complaint. A stretch moves both atoms. The frequency should contain the reduced mass, not $m_L$.

\textbf{Lecturer.} Then replace the scaling. Treat the bond as a free pair of atoms, with L attached to a partner of mass $M$. Return to the ground-state limit, and let this stretch supply the whole isotope-dependent zero-point loss. Find $y$ for a C--L bond with $M=12$~amu and for a Si--L bond with $M=28$~amu.

\textbf{Solution.} For a shared force constant $\kappa$,
\begin{equation}
\omega_L=\sqrt{\frac{\kappa}{\mu_L}},\qquad
\frac1{\mu_L}=\frac1{m_L}+\frac1M .
\end{equation}
The cancellation of Problem 2 needs a common energy factor and nothing more about the masses. Hence
\begin{equation}
s=\frac{\mu_H^{-1/2}-\mu_T^{-1/2}}{\mu_H^{-1/2}-\mu_D^{-1/2}},\qquad
y=\frac{\mu_H^{-1/2}-\mu_T^{-1/2}}{\mu_D^{-1/2}-\mu_T^{-1/2}} .
\end{equation}
The results are:
\begin{center}
\begin{tabular}{lcc}
Scaling & $s$ & $y$\\ \hline
Mass of L alone & $1.44$ & $3.26$\\
C--L reduced mass & $1.43$ & $3.34$\\
Si--L reduced mass & $1.44$ & $3.30$
\end{tabular}
\end{center}

\textbf{Student.} Why does silicon land nearer the first row than carbon does?

\textbf{Lecturer.} Let $M$ grow. The term $1/M$ disappears, $\mu_L$ tends to $m_L$, and the first row is recovered. Silicon is the heavier partner, so it has gone further towards that limit.

\subsection*{Problem 5: a step that cannot see the isotope}

\textbf{Lecturer.} Now we use the exponent to examine a mechanism. Suppose a neutral Si--L defect first captures a hole with rate constant $a$. The charged defect either releases the hole with rate constant $b$ or breaks its bond irreversibly with rate constant $k_L$. Neither $a$ nor $b$ depends on the isotope. Capture is slow enough for the charged defects to remain a small, steady population. Find the observed isotope effects.

\textbf{Solution.} Let $N$ and $C$ be the numbers of neutral and charged defects. The steady state requires $aN=(b+k_L)C$. Bonds break at the rate $k_LC$, so the observed rate constant per neutral defect is
\begin{equation}
k_L^{\mathrm{obs}}=\frac{a\,k_L}{b+k_L}.
\end{equation}
Write $r_L=k_H/k_L$ for the intrinsic effect and $c=k_H/b$ for the commitment of the charged H defect to bond breaking. Then
\begin{equation}
R_L=\frac{k_H^{\mathrm{obs}}}{k_L^{\mathrm{obs}}}=\frac{r_L+c}{1+c}.
\end{equation}

\textbf{Student.} So the capture step merely shrinks the isotope effect. Why would the exponent notice?

\textbf{Lecturer.} Subtract one from both sides: $R_L-1=(r_L-1)/(1+c)$. The commitment divides the excesses over one by a common factor. The Swain--Schaad relation needs a common factor in the logarithms. These are different operations, and comparing them lets us separate $c$ from $r_D$.

\subsection*{Problem 6: reading the interface}

\textbf{Lecturer.} Here are the data of the exercise, made up and taken as free of error. At $400$~K three equally prepared interfaces give $R_D=2.20$ and $R_T=3.25$. Use the Si--L exponents of Problem 4. Decide whether the single bond-breaking step of that model can explain the readings. If it cannot, extract $r_D$ and $c$ for the mechanism of Problem 5.

\textbf{Solution.} The observed exponent is
\begin{equation}
y^{\mathrm{obs}}=\frac{\ln R_T}{\ln(R_T/R_D)}=3.02,
\end{equation}
below the value $3.30$ required of that step in the ground-state limit.

\textbf{Student.} Not so fast. In Problem 3 thermal excitation also lowered the exponent.

\textbf{Lecturer.} Then we test it. Put the Si--L reduced masses and the assumed quantum into the expression with hyperbolic sines. At this temperature it gives $y=3.27$, still above the reading. Thermal excitation of the model stretch does not account for the observed value, so the single step of our model is ruled out.

For the two-step mechanism, form the ratio in which the commitment cancels, and insert $r_T=r_D^{\,s}$:
\begin{equation}
\frac{R_T-1}{R_D-1}=\frac{r_T-1}{r_D-1}=\frac{r_D^{\,s}-1}{r_D-1}.
\end{equation}
The right side is the slope of a chord of the function $r^{s}$, drawn from $r=1$ to $r=r_D$. Since $s>1$, the function is convex and the slope rises with $r_D$. There is at most one solution, and numerically it is
\begin{equation}
r_D=2.78,\qquad c=\frac{r_D-1}{R_D-1}-1=0.480.
\end{equation}
The intrinsic effect exceeds the observed $2.20$. Of the charged H defects, a fraction $c/(1+c)=0.324$ breaks its bond and the rest releases the hole.

\textbf{Student.} You had two readings and two unknowns, so the fit has used up both readings.

\textbf{Lecturer.} Correct, so ask for a third number. If the stretch is lost completely, Problem 1 with reduced masses gives
\begin{equation}
\hbar\omega_H=\frac{2k_{\mathrm B}T\ln r_D}{1-(\mu_H/\mu_D)^{1/2}}=0.251\ \text{eV}.
\end{equation}
The model assumed $0.25$~eV, and the two agree to within $2$ per cent. The readings are therefore consistent with hole capture followed by breaking of the Si--L bond with full loss of its stretch.

\textbf{Student.} Consistent with it, but they don't prove it.

\textbf{Lecturer.} Agreed. Another mechanism with the same two ratios would pass the same test. What the exponent has done is exclude the single step of our model, in which the loss of one harmonic Si--L stretch, with the assumed quantum, supplies the whole isotope effect and there is no tunnelling. Given the capture mechanism, it has also separated the isotope effect of the bond-breaking step from the effect we observe.